# Finding a partly delocalised carrier from the slopes of supercell energies: a program that tests the result

```python
# Result under test: for a defect of charge q in a cubic supercell of edge L,
#   E(L) = E_dilute - S/L + C/L^3,   S = A*(q - f)^2,   A = alpha*k/(2*eps),
# where f is the share of one carrier spread over a host band state, alpha the
# Madelung constant of a simple cubic lattice of point charges in a uniform
# background, k = e^2/(4 pi eps0) in eV nm and eps the dielectric constant.
# Slopes S of fully localised states with q = 1, 2, 3 stand as 1:4:9.
# Energies are in eV, lengths in nm, charges in units of e.
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

k = const.e / (4 * np.pi * const.epsilon_0) * 1e9
eps = 10.0
a_host = 0.42
charges = np.array([1, 2, 3])
widths = np.array([0.10, 0.16, 0.10])
shares = np.array([0.0, 0.0, 0.40])
dilute = np.array([2.0, 3.5, 6.0])
multiples = np.array([2, 3, 4, 5, 6])
cells = multiples * a_host


def madelung_real_space(n_shell):
    """Minus the site potential from neutral cubes, zero cell average."""
    nodes, weights = np.polynomial.legendre.leggauss(40)
    u, v = np.meshgrid(nodes, nodes)
    face = np.sum(np.outer(weights, weights) / np.sqrt(1 + u**2 + v**2))
    unit_cube = 0.75 * face          # integral of 1/r over a unit cube
    n = np.arange(-n_shell, n_shell + 1.0)
    r2 = n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2
    r2[n_shell, n_shell, n_shell] = np.inf
    direct = np.sum(1 / np.sqrt(r2)) - unit_cube * (2 * n_shell + 1)**2
    # second moment of a neutral cube (-1/4) sets its mean potential, pi/6
    return -(direct - np.pi / 6)


def periodic_energy(multiple, parts, band_share=0.0, ripple=1.0):
    """Fourier-sum energy; parts = [(charge, Gaussian width), ...]."""
    L = multiple * a_host
    narrow = min(width for _, width in parts)
    n_max = int(np.ceil(6 / narrow * L / (2 * np.pi)))
    n = np.arange(n_max + 1.0)
    g2 = (n[:, None, None]**2 + n[None, :, None]**2
          + n[None, None, :]**2) * (2 * np.pi / L)**2
    rho = np.zeros_like(g2)
    for charge, width in parts:
        rho += charge * np.exp(-g2 * width**2 / 2)
    # lattice-periodic ripple of the band density, six shortest host vectors
    m = int(multiple)
    for index in ((m, 0, 0), (0, m, 0), (0, 0, m)):
        rho[index] += band_share * ripple / 6
    w = np.where(n == 0, 1.0, 2.0)   # octant weights
    g2[0, 0, 0] = np.inf             # removed by the background
    total = np.einsum('i,j,k,ijk->', w, w, w, rho**2 / g2, optimize=True)
    return k * 4 * np.pi * total / (2 * eps * L**3)


def design(L):
    return np.column_stack([np.ones_like(L), -1 / L, 1 / L**3])


def fit(L, energy):
    return np.linalg.lstsq(design(L), energy, rcond=None)[0]


alpha = madelung_real_space(30)
assert abs(alpha - madelung_real_space(20)) < 1e-4
A_theory = alpha * k / (2 * eps)

# Slopes and cubic terms of unrounded energies against the derived formula
test_multiples = np.array([4, 5, 6, 7, 8])
test_cells = test_multiples * a_host
for q, width, f in zip(charges, widths, shares):
    energy = np.array([periodic_energy(m, [(q - f, width)], f)
                       for m in test_multiples])
    _, slope, cubic = fit(test_cells, energy)
    assert abs(slope / (A_theory * (q - f)**2) - 1) < 3e-4
    if f == 0:
        expected = 2 * np.pi * k * q**2 * width**2 / eps
        assert abs(cubic / expected - 1) < 5e-3

# The ripple of the band density acts at order L^-3 only
ripple_L3 = np.array([(periodic_energy(m, [(2.6, 0.10)], 0.4)
                       - periodic_energy(m, [(2.6, 0.10)], 0.4, 0.0))
                      * (m * a_host)**3 for m in multiples])
assert ripple_L3[0] > 0 and np.ptp(ripple_L3) < 1e-6 * ripple_L3[0]

# Synthetic table
exact_table = np.zeros((3, len(cells)))
for i, (q, width, f) in enumerate(zip(charges, widths, shares)):
    isolated = k * (q - f)**2 / (2 * np.sqrt(np.pi) * width * eps)
    for j, m in enumerate(multiples):
        exact_table[i, j] = (dilute[i] - isolated
                             + periodic_energy(m, [(q - f, width)], f))
table = np.round(exact_table, 3)

# Analysis of the rounded table without use of eps or f
fits = np.array([fit(cells, row) for row in table])
limits, slopes, cubics = fits.T
noise = 0.001
X = design(cells)
slope_error = noise * np.sqrt(np.linalg.inv(X.T @ X)[1, 1])
reduced = slopes / charges**2
ratios = slopes / slopes[0]
ratio_errors = slope_error / slopes[0] * np.sqrt(1 + ratios**2)
pair_z = {}
for i, j in ((0, 1), (0, 2), (1, 2)):
    error = slope_error * np.sqrt(charges[i]**-4.0 + charges[j]**-4.0)
    pair_z[(i, j)] = abs(reduced[i] - reduced[j]) / error
good = min(pair_z, key=pair_z.get)
odd = ({0, 1, 2} - set(good)).pop()
q_good = charges[list(good)]
A_fit = np.sum(q_good**2 * slopes[list(good)]) / np.sum(q_good**4)
q_local = np.sqrt(slopes[odd] / A_fit)
share_fit = charges[odd] - q_local
q_local_error = q_local / 2 * np.hypot(
    slope_error / slopes[odd],
    slope_error / np.sqrt(np.sum(q_good**4)) / A_fit)
eps_fit = alpha * k / (2 * A_fit)
assert odd == int(np.argmax(shares)) and reduced[odd] < min(reduced[list(good)])
assert pair_z[good] < 2
assert all(z > 5 for pair, z in pair_z.items() if pair != good)
assert abs(q_local - (charges[odd] - shares[odd])) < 0.03
assert abs(eps_fit / eps - 1) < 0.03
assert np.max(np.abs(limits - dilute)) < 0.01

# Straight line in 1/L: the wide localised +2 state raises a false alarm
line_slopes = np.array([-np.polyfit(1 / cells, row, 1)[0] for row in table])
line_ratios = line_slopes / line_slopes[0]
assert line_ratios[1] < 3.7

# Forcing the full charge on the odd state
forced = table[odd] + charges[odd]**2 * A_fit / cells - cubics[odd] / cells**3
forced_error = forced - limits[odd]
assert forced_error[0] > forced_error[-1] > 0.1

# Bound but very wide hole: small cells against large cells
wide = 1.2
wide_parts = [(2.6, 0.10), (0.4, wide)]
large_multiples = np.array([20, 22, 25, 28, 30])
large_cells = large_multiples * a_host
apparent = []
for ms in (multiples, large_multiples):
    energy = np.array([periodic_energy(m, wide_parts) for m in ms])
    apparent.append(np.sqrt(fit(ms * a_host, energy)[1] / A_theory))
assert abs(apparent[0] - 2.6) < 0.05
assert abs(apparent[1] - 3.0) < 0.01

# Band filling of the spread share on an offset 2x2x2 k mesh, free mass
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
filling = shares[2] * kinetic * 3 * (np.pi / (2 * cells))**2
q_filling = np.sqrt(fit(cells, exact_table[2] + filling)[1] / A_theory)
assert q_filling < 2.6

# Share that relaxes with cell size against a stiffness
stiffness = 5.0
cubic_unit = 2 * np.pi * k * widths[2]**2 / eps


def relaxed(inverse_L):
    image = A_theory * inverse_L - cubic_unit * inverse_L**3
    result = minimize_scalar(
        lambda f: stiffness / 2 * (f - shares[2])**2 - (3 - f)**2 * image,
        bounds=(0, 1), method='bounded', options={'xatol': 1e-10})
    return result.x, result.fun


relaxed_share, relaxed_energy = np.array([relaxed(1 / L) for L in cells]).T
q_relaxed = np.sqrt(fit(cells, relaxed_energy)[1] / A_theory)
step = 1e-3
initial_slope = -(relaxed(step)[1] - relaxed(0.0)[1]) / step
assert abs(initial_slope / (A_theory * 2.6**2) - 1) < 1e-3
assert q_relaxed > 2.6

print(f"Coulomb constant k = {k:.5f} eV nm; Madelung alpha = {alpha:.4f}")
print(f"Inputs: eps = {eps:.1f}, lattice constant = {a_host:.2f} nm")
print("Gaussian widths, +1 +2 +3 (nm):", widths)
print("Band share f, +1 +2 +3:", shares)
print("Input dilute energies (eV):", dilute)
print("L (nm) | E(+1) E(+2) E(+3) (eV)")
for L, row in zip(cells, table.T):
    print(f"{L:.2f} | {row[0]:.3f} {row[1]:.3f} {row[2]:.3f}")
print("Fit: q | E_dilute (eV) | S (eV nm) | C (eV nm^3) | S/q^2 (eV nm)")
for q, e0, s, c, r in zip(charges, limits, slopes, cubics, reduced):
    print(f"+{q} | {e0:.3f} | {s:.4f} | {c:.4f} | {r:.4f}")
print(f"Slope error for 1 meV energy noise = {slope_error:.4f} eV nm")
print(f"S2/S1 = {ratios[1]:.2f} +- {ratio_errors[1]:.2f}")
print(f"S3/S1 = {ratios[2]:.2f} +- {ratio_errors[2]:.2f}")
for (i, j), z in pair_z.items():
    print(f"Pair +{charges[i]},+{charges[j]}: S/q^2 differ by {z:.1f} errors")
print(f"Odd state: +{charges[odd]}")
print(f"A from the agreeing pair = {A_fit:.4f} eV nm")
print(f"A from alpha k/(2 eps) = {A_theory:.4f} eV nm")
print(f"eps from the slopes = {eps_fit:.2f}")
print(f"Localised charge = {q_local:.3f} +- {q_local_error:.3f} e")
print(f"Delocalised share = {share_fit:.3f} of one hole")
print("Straight-line slopes (eV nm):", np.round(line_slopes, 4))
print(f"Straight-line ratios = 1 : {line_ratios[1]:.2f} : {line_ratios[2]:.2f}")
print(f"Error if 9A/L is forced, L = {cells[0]:.2f} nm: {forced_error[0]:.3f} eV")
print(f"Error if 9A/L is forced, L = {cells[-1]:.2f} nm: {forced_error[-1]:.3f} eV")
print(f"Ripple term times L^3 = {ripple_L3[0]:.5f} eV nm^3")
print(f"Bound hole of width {wide:.1f} nm, apparent charge:")
print(f"  cells {cells[0]:.2f}-{cells[-1]:.2f} nm: {apparent[0]:.3f} e")
print(f"  cells {large_cells[0]:.1f}-{large_cells[-1]:.1f} nm: {apparent[1]:.3f} e")
print(f"Band filling, smallest, largest cell: {filling[0]:.3f}, {filling[-1]:.3f} eV")
print(f"Apparent charge with band filling = {q_filling:.3f} e")
print(f"Relaxing share, stiffness {stiffness:.1f} eV, smallest, largest cell:",
      f"{relaxed_share[0]:.3f}, {relaxed_share[-1]:.3f}")
print(f"Apparent charge with relaxing share = {q_relaxed:.3f} e")
print(f"Its large-cell slope / A = {initial_slope / A_theory:.3f}")
print("all assertions hold")
```

Printed output:

```
Coulomb constant k = 1.43996 eV nm; Madelung alpha = 2.8373
Inputs: eps = 10.0, lattice constant = 0.42 nm
Gaussian widths, +1 +2 +3 (nm): [0.1  0.16 0.1 ]
Band share f, +1 +2 +3: [0.  0.  0.4]
Input dilute energies (eV): [2.  3.5 6. ]
L (nm) | E(+1) E(+2) E(+3) (eV)
0.84 | 1.772 2.683 4.464
1.26 | 1.842 2.898 4.936
1.68 | 1.880 3.033 5.192
2.10 | 1.904 3.121 5.349
2.52 | 1.920 3.182 5.456
Fit: q | E_dilute (eV) | S (eV nm) | C (eV nm^3) | S/q^2 (eV nm)
+1 | 2.002 | 0.2088 | 0.0109 | 0.2088
+2 | 3.500 | 0.8176 | 0.0924 | 0.2044
+3 | 5.999 | 1.3797 | 0.0634 | 0.1533
Slope error for 1 meV energy noise = 0.0065 eV nm
S2/S1 = 3.92 +- 0.13
S3/S1 = 6.61 +- 0.21
Pair +1,+2: S/q^2 differ by 0.7 errors
Pair +1,+3: S/q^2 differ by 8.5 errors
Pair +2,+3: S/q^2 differ by 28.7 errors
Odd state: +3
A from the agreeing pair = 0.2047 eV nm
A from alpha k/(2 eps) = 0.2043 eV nm
eps from the slopes = 9.98
Localised charge = 2.596 +- 0.012 e
Delocalised share = 0.404 of one hole
Straight-line slopes (eV nm): [0.1862 0.6259 1.2481]
Straight-line ratios = 1 : 3.36 : 6.70
Error if 9A/L is forced, L = 0.84 nm: 0.550 eV
Error if 9A/L is forced, L = 2.52 nm: 0.184 eV
Ripple term times L^3 = 0.00285 eV nm^3
Bound hole of width 1.2 nm, apparent charge:
  cells 0.84-2.52 nm: 2.605 e
  cells 8.4-12.6 nm: 3.000 e
Band filling, smallest, largest cell: 0.160, 0.018 eV
Apparent charge with band filling = 2.522 e
Relaxing share, stiffness 5.0 eV, smallest, largest cell: 0.139, 0.313
Apparent charge with relaxing share = 2.684 e
Its large-cell slope / A = 6.761
all assertions hold
```
